\section*{Photoelectron Information Depth: The Three-Attenuation-Length Estimate and Its First Correction}

\section{Where to stop the depth integral}

A calculation of an X-ray photoelectron peak adds the contributions of layers at increasing depth, and one must decide where to stop. For the oxide component of the Si 2p peak from a 20 nm SiO$_2$ film, is it enough to describe the outer 10 nm, and may the film be treated as infinitely thick? Both answers depend on how fast the signal from deep layers dies away.

Let $z$ be the depth below a flat surface and $L$ the attenuation length. The emitters are uniformly distributed and equally excited at all depths, and electrons are collected along the surface normal. The peak contains electrons that have kept their energy; those that have lost energy move into the background. Electrons travel in straight lines until such a loss. In this model the share of the peak from depths $0$ to $D$, for a thick emitter, is
\begin{equation}
F(D)=1-e^{-D/L},\qquad F(3L)=1-e^{-3}\simeq 0.950 .
\label{eq:main}
\end{equation}
Lengths in the algebra may be read in atomic units, but only their ratios matter. The example uses nm and eV.

\section{Attenuation from thin slices}

The physical assumption is a constant probability of energy loss per unit path. Divide the solid into slices of thickness $h$, each removing a fraction $a=h/L$ of the electrons that cross it. An electron from slice $n=0,1,2,\ldots$ crosses $n$ slices on its way out and survives with probability $(1-a)^n$. The signal of the first $N$ slices is the geometric sum
\begin{equation}
\sum_{n=0}^{N-1}(1-a)^n=\frac{1-(1-a)^N}{a},
\end{equation}
and the sum over all slices is $1/a$. Their ratio is $1-(1-a)^N$. For a depth $3L$ we need $N=3L/h=3/a$. Since $\ln(1-a)=-a-a^2/2-\ldots$,
\begin{align}
(1-a)^{3/a}&=\exp\left[\frac{3}{a}\left(-a-\frac{a^2}{2}-\ldots\right)\right]\nonumber\\
&=e^{-3}e^{-3a/2+\ldots}
=e^{-3}\left(1-\frac{3a}{2}+O(a^2)\right).
\end{align}
The share is therefore
\begin{equation}
1-(1-a)^{3/a}=1-e^{-3}+\frac{3a}{2}e^{-3}+O(a^2).
\end{equation}
The leading term is the continuum result, and the first correction is proportional to the slice thickness. With 1000 slices per attenuation length, $a=0.001$ and the correction is $0.0015\times0.0498$, or 0.007 percentage points. The direct slice sum gives 95.029 percent, against 95.021 percent from the continuum integral. Going from 500 to 1000 slices per $L$ reduces the error by a factor 2.000, as the linear term requires.

In the limit $h\to0$, the survival probability $P(s)$ over a path $s$ obeys
\begin{equation}
\frac{dP}{ds}=-\frac{P}{L},\qquad P(0)=1,
\qquad\text{so}\qquad P(s)=e^{-s/L}.
\end{equation}

\section{The thick-emitter limit}

At normal emission the path equals the depth, $s=z$. A layer $dz$ contributes $C e^{-z/L}\,dz$, where $C$ contains the emitter density, photon flux, cross section and analyser efficiency. All are independent of depth here, so
\begin{align}
I(0,D)&=C\int_0^D e^{-z/L}\,dz=CL\left(1-e^{-D/L}\right),\\
I(0,\infty)&=CL .
\end{align}
The ratio is equation~(\ref{eq:main}), and $C$ has cancelled.

That $F(3L)$ exceeds 95 percent can be shown by hand. It requires $e^{-3}<1/20$, or $e^3>20$. All terms of the series for $e^3$ are positive, so stopping at the eighth power gives a lower bound:
\begin{equation}
e^3>\sum_{n=0}^{8}\frac{3^n}{n!}\simeq20.009>20 .
\end{equation}
After the ninth-power term, each term is at most $3/10$ of the one before it. The omitted part is thus less than $(3^9/9!)/(1-3/10)\simeq0.077$, which gives $e^3<20.087$. The margin above 95 percent is small but definite.

The depth $D_{95}$ that supplies 95 percent, here called the information depth, follows from
\begin{equation}
e^{-D_{95}/L}=0.05,\qquad D_{95}=L\ln20\simeq2.996\,L .
\end{equation}
Three attenuation lengths are a convenient rounding of this depth. The signal has no edge there. Successive layers of thickness $L$ supply 63.2, 23.3 and 8.6 percent, each smaller than the last by the factor $e^{-1}$, and 5.0 percent comes from below $3L$. The mean depth of origin is
\begin{equation}
\frac{\int_0^\infty z e^{-z/L}dz}{\int_0^\infty e^{-z/L}dz}
=\frac{L^2}{L}=L,
\end{equation}
so a typical detected electron starts much nearer the surface than the information depth.

\section{First correction for finite thickness}

Let the film have thickness $T$, and count emitters in the film alone. The full signal is now $CL(1-\varepsilon)$, with $\varepsilon=e^{-T/L}$. For $D\le T$,
\begin{equation}
F_T(D)=\frac{1-e^{-D/L}}{1-\varepsilon}
=F(D)\left[1+\varepsilon+O(\varepsilon^2)\right].
\end{equation}
The share within a fixed depth rises, because the deepest part of the infinite emitter is missing from the denominator.

To find the new 95 percent depth, set $F_T(D_{95})=0.95$:
\begin{align}
e^{-D_{95}/L}&=1-0.95(1-\varepsilon)=0.05+0.95\,\varepsilon
=0.05\,(1+19\varepsilon),\\
D_{95}&=L\ln20-L\ln(1+19\varepsilon)\nonumber\\
&=L\ln20-19\,\varepsilon L+O(\varepsilon^2).
\label{eq:finite}
\end{align}
The factor 19 is $0.95/0.05$. It arises because the signal density at the 95 percent depth is small: a slight change in the required signal must be met by a large change in depth. The expansion needs $19\varepsilon\ll1$, a stricter condition than $\varepsilon\ll1$.

\subsection*{The opposite limit: a thin film}

For $T\ll L$ attenuation is weak, and $\varepsilon$ is no longer small. Put $t=T/L$, $d=D_{95}/L$ and $q=0.95$. The condition $1-e^{-d}=q(1-e^{-t})$ becomes, to second order,
\begin{equation}
d-\frac{d^2}{2}=q\left(t-\frac{t^2}{2}\right).
\end{equation}
Insert $d=qt+bt^2$. The linear terms agree, and the quadratic terms give $b-q^2/2=-q/2$, so $b=-q(1-q)/2$. Hence
\begin{equation}
D_{95}=0.95\,T\left[1-0.025\,\frac{T}{L}+O\!\left(\frac{T^2}{L^2}\right)\right].
\end{equation}
The information depth is then set by the film thickness, and $3L$ says nothing about where the film's signal originates.

\section{Small changes of the decay rate}

Two other corrections alter the exponent slightly. First, X-rays weaken along their own path. If their attenuation length is $L_x$ and they enter at angle $\beta$ from the normal, their intensity falls as $e^{-z/\Lambda}$ with $\Lambda=L_x\cos\beta$. The decay rates add:
\begin{equation}
\frac1{L'}=\frac1L+\frac1\Lambda,
\qquad L'=\frac{L}{1+L/\Lambda}\simeq L\left(1-\frac L\Lambda\right).
\end{equation}

Second, an analyser accepts a cone of half-angle $\alpha$ about the normal. At angle $\theta$ the escape path is $z/\cos\theta\simeq z(1+\theta^2/2)$. With equal weight per solid angle, the weight is $\sin\theta\,d\theta\simeq\theta\,d\theta$, and
\begin{equation}
\langle\theta^2\rangle
=\frac{\int_0^\alpha\theta^3d\theta}{\int_0^\alpha\theta\,d\theta}
=\frac{\alpha^4/4}{\alpha^2/2}=\frac{\alpha^2}{2}.
\end{equation}
The averaged depth profile is
\begin{equation}
e^{-z/L}\left(1-\frac{z}{L}\frac{\alpha^2}{4}\right)
\simeq\exp\left[-\frac zL\left(1+\frac{\alpha^2}{4}\right)\right],
\end{equation}
provided $z\alpha^2/(4L)\ll1$. The information depth is reduced by the relative amount $\alpha^2/4$.

\section{Elastic scattering}

Elastic scattering changes an electron's direction but leaves it in the peak, so the path is no longer equal to the depth. To estimate the effect, replace the real, forward-peaked scattering by isotropic scattering with a transport mean free path $\ell$, and take the photoemission itself as isotropic. With $L$ now the inelastic length, the total mean free path $\lambda$ and the probability $w$ that an event is elastic are
\begin{equation}
\frac1\lambda=\frac1L+\frac1\ell,\qquad w=\frac{\lambda}{\ell}.
\end{equation}

Every escape path can be traversed backwards with the same survival and scattering factors. The signal from depth $t=z/\lambda$ along the normal is therefore proportional to the scalar flux $\phi(t)$, the flux summed over directions, that a normally incident beam would produce there. The unscattered beam contributes $e^{-t}$. Collisions at $t'$ return a fraction $w$ isotropically, with weight $d\mu/2$ for direction cosine $\mu$. The path to depth $t$ is $|t-t'|/\mu$, and an oblique crossing carries a path length $1/\mu$ per unit depth. This gives
\begin{equation}
\phi(t)=e^{-t}+\frac w2\int_0^\infty E_1(|t-t'|)\,\phi(t')\,dt',
\quad E_1(x)=\int_0^1\frac{d\mu}{\mu}e^{-x/\mu}.
\label{eq:transport}
\end{equation}

The first correction to the total signal follows by integrating over $t$. Define $E_2(x)=\int_0^1e^{-x/\mu}d\mu$; then $E_2'=-E_1$ and $E_2(0)=1$. The kernel integrates to
\begin{equation}
\frac12\int_0^\infty E_1(|t-t'|)dt
=\frac12\left[1-E_2(t')+1\right]=1-\frac12E_2(t').
\end{equation}
To first order in $w$, use $\phi(t')=e^{-t'}$ on the right. Since
\begin{equation}
\int_0^\infty E_2(t')e^{-t'}dt'
=\int_0^1\frac{\mu}{1+\mu}\,d\mu=1-\ln2,
\end{equation}
we obtain
\begin{equation}
\int_0^\infty\phi\,dt=1+\frac{1+\ln2}{2}\,w+O(w^2).
\end{equation}
The depth distribution itself is found by solving equation~(\ref{eq:transport}) numerically.

\section{Silicon dioxide on silicon}

Take Al K$\alpha$ photons of roughly 1487 eV and a Si 2p binding energy in the oxide of roughly 103 eV. The kinetic energy, referred to the Fermi level, is $1487-103=1384$ eV. A rough typical attenuation length in SiO$_2$ at this energy is $L=3.5$ nm, so
\begin{equation}
3L=3\times3.5\ \text{nm}=10.5\ \text{nm}=105\ \text{\AA}.
\end{equation}
The unrounded 95 percent depth is 10.485 nm; the difference has no practical weight beside the uncertainty of $L$.

For the film, $T=20$ nm and $\varepsilon=e^{-20/3.5}\simeq0.0033$. The share within $3L$ rises from 95.02 to 95.34 percent. Equation~(\ref{eq:finite}) predicts a depth change of $-19\times0.0033\times3.5\simeq-0.22$ nm. The full expression gives 10.27 nm, a change of $-0.21$ nm or $-2.0$ percent. At this $L$ the film may be called infinitely thick if a 2 percent error in depth is acceptable; if $L$ is larger by 10 percent, the error grows to 3.3 percent.

The other changes, each computed with the remaining settings held at the simple model, are as follows.
\begin{itemize}
\item A cone of half-angle $10^\circ$, or 0.175 rad, gives $-\alpha^2/4\simeq-0.76$ percent, in agreement with the full angular integral.
\item A rough X-ray attenuation length of 4000 nm at $55^\circ$ from the normal gives $\Lambda=2294$ nm and a shift of $-0.15$ percent.
\item A value of $L$ larger by 10 percent raises $D_{95}$ by 10 percent. The share inside the nominal 10.5 nm falls to 93.5 percent; with $L$ smaller by 10 percent it rises to 96.4 percent.
\item Elastic scattering with a rough $\ell=25$ nm, in the isotropic model and with 3.5 nm now read as the inelastic length, gives $D_{95}=9.44$ nm, a shift of $-10$ percent.
\end{itemize}

The elastic shift has two parts. Here $\lambda=3.07$ nm and $w=0.123$. Unscattered electrons alone would give $\lambda\ln20\simeq9.20$ nm; electrons that scatter and still escape bring the depth back up to 9.44 nm. The first-order total flux is $1+0.847\times0.123\simeq1.104$, while the numerical solution gives 1.117. The difference, 0.013, is comparable with $w^2\simeq0.015$. As a further test, the known half-space solution, quoted here without derivation, is $H(1)/\sqrt{1-w}$, where $H$ is the Chandrasekhar function for isotropic scattering. It gives 1.11669, against 1.11668 from the integral equation.

These parameters describe a fairly thick thermal oxide. Gate oxides a few nanometres thick are comparable with $L$ and lie outside the thick-film expansion. In real oxides the straight-line assumption fails. The isotropic estimate of a 10 percent shift is only a rough guide, since forward-peaked scattering with the same $\ell$ can make it larger by a few percentage points. If the supplied $L$ is an effective length that already includes elastic scattering, this correction must not be applied again. The TPP-2M formula gives an inelastic length of about 3.9 nm for SiO$_2$ at this energy, and the smaller 3.5 nm may be read as an effective length; the elastic example then shows the size of the effect and is not a further correction to 10.5 nm. Surface excitations and roughness are not included, nor is diffraction, which matters for crystalline samples.

\section{When the rule does not apply}

The 95 percent figure requires a uniform emitter. Suppose instead that the density rises in proportion to depth, as a crude model of a species accumulating away from the surface. With $u=z/L$,
\begin{equation}
\int_0^x u e^{-u}du=1-(1+x)e^{-x},
\end{equation}
and the integral to infinity is 1. The share within $3L$ is $1-4e^{-3}$, or 80 percent. In an inverse problem the profile is the unknown, so a depth derived from uniformity cannot by itself establish where the emitters are.

Nor is $3L$ a detection limit. A layer covered by a thickness $3L$ still delivers $e^{-3}$, about 5 percent, of its uncovered signal in the straight-line model. Whether that is visible depends on the strength of the layer's peak, the background and the counting noise. For the original calculation, stopping at 10.5 nm is justified when the oxide is uniform and an omission of about 5 percent of its peak is acceptable. Stopping at 10 nm falls slightly short of 95 percent in the straight-line model: $1-e^{-10/3.5}\simeq94.3$ percent for a thick emitter, and 94.6 percent after dividing by $1-\varepsilon$ for the 20 nm film. The numerical output lists the individual values.

\section*{Computed values}
\begin{verbatim}
Photon energy, rough input: 1487 eV
Binding energy, rough input: 103 eV
Kinetic energy from Fermi level: 1384 eV
Attenuation length L, rough input: 3.5 nm
Three attenuation lengths: 10.5 nm
Three attenuation lengths: 105 angstrom
Share within 3L, integral: 95.021 percent
Share within 3L, 1000 slices per L: 95.029 percent
Slice error ratio on halving h: 2.000
Exact 95 percent depth / L: 2.9957
Exact 95 percent depth: 10.485 nm
Lower series bound on exp(3): 20.0092
Upper series bound on exp(3): 20.0866
Share of layer 1, thickness L: 63.21 percent
Share of layer 2, thickness L: 23.25 percent
Share of layer 3, thickness L: 8.55 percent
Share from below 3L: 4.98 percent
Mean depth of origin: 3.50 nm
Share within 3L, density rising as z: 80.09 percent
Share within nominal 3L, L 10% larger: 93.46 percent
Share within nominal 3L, L 10% smaller: 96.43 percent
95% depth shift, L 10% larger: +10.00 percent
Transport length, rough input: 25 nm
Total mean free path: 3.070 nm
Scattering probability per event: 0.1228
Integrated flux, equation solved: 1.11668
Integrated flux, H function: 1.11669
Share within 3L, elastic: 96.44 percent
95% depth, elastic: 9.44 nm
95% depth shift, elastic: -9.96 percent
Film thickness, chosen input: 20 nm
Share within 3L, finite film: 95.34 percent
95% depth, finite film: 10.27 nm
95% depth shift, finite film: -2.03 percent
Cone half-angle, chosen input: 10 degrees
95% depth shift, cone: -0.76 percent
X-ray attenuation length, rough input: 4000 nm
X-ray angle from normal, input: 55 degrees
X-ray depth scale: 2294 nm
95% depth shift, X-rays: -0.15 percent
\end{verbatim}
